**Local orbital of APW+lo: coefficients, slope and energy**

The program tests the local orbital φ = au + bu̇, which vanishes at the sphere radius R and has unit norm. Here u is the normalized radial solution at energy E, u̇ is its energy derivative, and N is the integral of u̇²r² over the sphere. With D = √[u̇(R)² + N u(R)²], the result is a = u̇(R)/D, b = −u(R)/D and φ′(R) = 2/(R²D) in Hartree units, up to a common sign of φ. Assertions compare these formulas with an orbital built from two solutions at nearby energies, for several values of l, E and R in the hydrogen potential. They also cover the Wronskian, the matching of value and slope, and the energy matrix elements with and without the kink term. For l = 0, R = 2 bohr and E = −1/2 hartree, the output gives a slope of 0.644807 bohr^(−5/2) and an orbital energy of −0.122456 hartree. Two further cases show the orbital reducing to u when u(R) = 0 and to normalized u̇ when u̇(R) = 0, apart from sign.

## Verification by program

```python
"""
Local orbital (lo) of the APW+lo method, Hartree atomic units.

Inside a sphere of radius R the lo is phi = a*u + b*udot, where
  u     regular radial solution at energy E, with integral u^2 r^2 dr = 1
  udot  derivative of the normalized u with respect to E
  N     integral of udot^2 r^2 dr over the sphere
Result under test, from phi(R) = 0 and unit norm, up to a common sign:
  a = udot(R)/D,  b = -u(R)/D,  D = sqrt(udot(R)^2 + N u(R)^2),
  phi'(R) = 2/(R^2 D), which is never zero.
The potential is that of the hydrogen atom, V = -1/r.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(60)


def make_grid(R):
    """Quadrature nodes with R appended as last point; R has weight zero."""
    r = np.append(0.5 * R * (GAUSS_X + 1.0), R)
    w = np.append(0.5 * R * GAUSS_W, 0.0)
    return r, w


def raw_solution(l, E, r):
    """Power series of the regular solution: rows are u, u', u''."""
    terms = 80
    c = np.zeros(terms)
    c[0] = 1.0
    for k in range(1, terms):
        older = c[k - 2] if k > 1 else 0.0
        c[k] = (-2.0 * c[k - 1] - 2.0 * E * older) / (k * (k + 2 * l + 1))
    p = l + np.arange(terms, dtype=float)
    x = r[:, None]
    return np.array([(x**p) @ c,
                     (x**(p - 1)) @ (c * p),
                     (x**(p - 2)) @ (c * p * (p - 1))])


def normalize(f, r, w):
    return f / np.sqrt(np.sum(w * r**2 * f[0]**2))


def solution(l, E, r, w):
    return normalize(raw_solution(l, E, r), r, w)


def energy_derivative(l, E, r, w, step=0.004):
    """Fourth-order central difference of the normalized solution."""
    near = solution(l, E + step, r, w) - solution(l, E - step, r, w)
    far = solution(l, E + 2*step, r, w) - solution(l, E - 2*step, r, w)
    return (8.0 * near - far) / (12.0 * step)


def apply_h(f, l, r):
    return (-0.5 * (f[2] + 2.0 * f[1] / r)
            + (0.5 * l * (l + 1) / r**2 - 1.0 / r) * f[0])


def gradient_energy(f, g, l, r, w):
    """Matrix element of h with the kinetic energy in gradient form."""
    density = (0.5 * r**2 * f[1] * g[1]
               + (0.5 * l * (l + 1) - r) * f[0] * g[0])
    return np.sum(w * density)


def build_lo(l, E, R):
    r, w = make_grid(R)
    u = solution(l, E, r, w)
    ud = energy_derivative(l, E, r, w)
    N = np.sum(w * r**2 * ud[0]**2)
    D = np.sqrt(ud[0, -1]**2 + N * u[0, -1]**2)
    a, b = ud[0, -1] / D, -u[0, -1] / D
    phi = a * u + b * ud
    return dict(l=l, E=E, R=R, r=r, w=w, u=u, ud=ud, N=N, D=D,
                a=a, b=b, phi=phi, slope=2.0 / (R**2 * D))


def wronskian(s):
    u, ud = s["u"], s["ud"]
    return s["R"]**2 * (u[1, -1] * ud[0, -1] - u[0, -1] * ud[1, -1])


def check_basic(s):
    r, w, u, ud, phi = (s[k] for k in ("r", "w", "u", "ud", "phi"))
    assert abs(np.sum(w * r**2 * u[0] * ud[0])) < 1e-8
    residual = apply_h(ud, s["l"], r) - s["E"] * ud[0] - u[0]
    assert np.max(np.abs(residual)) < 1e-6
    assert abs(wronskian(s) - 2.0) < 1e-7
    assert abs(phi[0, -1]) < 1e-10
    assert abs(np.sum(w * r**2 * phi[0]**2) - 1.0) < 1e-8
    assert abs(phi[1, -1] - s["slope"]) < 1e-7


def two_energy_lo(s, delta=1e-4):
    """lo from two nearby energies, without udot or the Wronskian."""
    r, w = s["r"], s["w"]
    high = raw_solution(s["l"], s["E"] + delta, r)
    low = raw_solution(s["l"], s["E"] - delta, r)
    f = normalize(high / high[0, -1] - low / low[0, -1], r, w)
    return f * np.sign(f[1, -1])


def matched_coefficients(s, value, slope):
    c = value / s["u"][0, -1]
    d = (slope - c * s["u"][1, -1]) / s["slope"]
    return c, d


def direct_match(s, value, slope):
    matrix = np.array([[s["u"][0, -1], s["ud"][0, -1]],
                       [s["u"][1, -1], s["ud"][1, -1]]])
    return np.linalg.solve(matrix, [value, slope])


def check_full(s):
    check_basic(s)
    l, E, r, w = s["l"], s["E"], s["r"], s["w"]
    u, ud, phi, a, b = s["u"], s["ud"], s["phi"], s["a"], s["b"]
    # Truncation error is quadratic in delta, enhanced near u(R) = 0.
    f = two_energy_lo(s)
    assert abs(np.sum(w * r**2 * u[0] * f[0]) - a) < 1e-5
    assert abs(np.sum(w * r**2 * ud[0] * f[0]) / s["N"] - b) < 1e-5
    assert abs(f[1, -1] - s["slope"]) < 1e-5
    # Value and slope matching compared with a direct linear solution.
    c, d = matched_coefficients(s, 0.7, -0.3)
    A, B = direct_match(s, 0.7, -0.3)
    assert np.allclose([c + d * a, d * b], [A, B], rtol=1e-6, atol=1e-7)
    # Energies by quadrature, with and without the surface contribution.
    assert abs(gradient_energy(phi, phi, l, r, w) - (E + a * b)) < 1e-7
    volume = np.sum(w * r**2 * u[0] * apply_h(phi, l, r))
    surface = 0.5 * s["R"]**2 * u[0, -1] * phi[1, -1]
    assert abs(volume - (E * a + b)) < 1e-7
    assert abs(surface + b) < 1e-7
    assert abs(gradient_energy(u, phi, l, r, w) - E * a) < 1e-7


for l, E, R in [(0, -0.5, 2.0), (1, -0.125, 2.0),
                (2, 0.3, 2.5), (0, 0.5, 3.0)]:
    check_full(build_lo(l, E, R))

# Main example: hydrogen, s channel, energy of the free 1s state.
R = 2.0
main = build_lo(0, -0.5, R)
r, w = main["r"], main["w"]
exact_1s = np.exp(-r)
exact_1s /= np.sqrt(np.sum(w * r**2 * exact_1s**2))
assert np.max(np.abs(main["u"][0] - exact_1s)) < 1e-11

# Energy at which u(R) = 0: the lo is u itself apart from sign.
node = build_lo(0, -0.125, R)
check_basic(node)
assert abs(node["u"][0, -1]) < 1e-11
assert np.all(node["u"][0, :-1] > 0.0)
assert abs(abs(node["a"]) - 1.0) < 1e-9 and abs(node["b"]) < 1e-9

# Energy at which udot(R) = 0: the lo is normalized udot apart from sign.
E_flat = brentq(lambda E: energy_derivative(0, E, r, w)[0, -1],
                -0.125, 3.0, xtol=1e-12)
flat = build_lo(0, E_flat, R)
check_basic(flat)
assert abs(flat["a"]) < 1e-8
assert abs(abs(flat["b"]) * np.sqrt(flat["N"]) - 1.0) < 1e-8

lo_energy = gradient_energy(main["phi"], main["phi"], 0, r, w)
confined_energy = gradient_energy(node["u"], node["u"], 0, r, w)
assert abs(confined_energy + 0.125) < 1e-10
assert lo_energy > confined_energy
overlap = abs(np.sum(w * r**2 * main["phi"][0] * node["u"][0]))
volume = np.sum(w * r**2 * main["u"][0] * apply_h(main["phi"], 0, r))
surface = 0.5 * R**2 * main["u"][0, -1] * main["phi"][1, -1]
symmetric = gradient_energy(main["u"], main["phi"], 0, r, w)
c, d = matched_coefficients(main, 1.0, 0.0)
A, B = direct_match(main, 1.0, 0.0)
hartree_eV = physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="", digits=6):
    print(f"{label} = {round(float(value), digits) + 0.0:.{digits}f} {unit}")


def show_case(s):
    show("E", s["E"], "hartree")
    show("u(R)", s["u"][0, -1], "bohr^-3/2")
    show("u'(R)", s["u"][1, -1], "bohr^-5/2")
    show("udot(R)", s["ud"][0, -1], "bohr^-3/2 hartree^-1")
    show("udot'(R)", s["ud"][1, -1], "bohr^-5/2 hartree^-1")
    show("N", s["N"], "hartree^-2")
    show("D", s["D"], "bohr^-3/2 hartree^-1")
    show("a", s["a"])
    show("b", s["b"], "hartree")
    show("lo slope at R", s["phi"][1, -1], "bohr^-5/2")


print("Hydrogen potential, l = 0")
show("R", R, "bohr", 1)
print("-- main example")
show_case(main)
show("b/a", main["b"] / main["a"], "hartree")
show("a^2 + b^2 N", main["a"]**2 + main["b"]**2 * main["N"])
show("R^2 (u' udot - u udot')", wronskian(main), "atomic units")
show("slope from 2/(R^2 D)", main["slope"], "bohr^-5/2")
two = two_energy_lo(main)
show("slope from two-energy construction", two[1, -1], "bohr^-5/2")
print("-- energies of the main example")
show("a b", main["a"] * main["b"], "hartree")
show("lo energy", lo_energy, "hartree")
show("lo energy", lo_energy * hartree_eV, "eV", 4)
show("confined ground-state energy", confined_energy, "hartree")
show("overlap of lo with confined ground state", overlap)
show("volume part of <u|h|lo>", volume, "hartree")
show("kink part of <u|h|lo>", surface, "hartree")
show("gradient form of <u|h|lo>", symmetric, "hartree")
print("-- matching to value 1 bohr^-3/2 and slope 0 at R")
show("c (coefficient of u)", c)
show("d (coefficient of lo)", d)
show("A (LAPW coefficient of u)", A)
show("B (LAPW coefficient of udot)", B, "hartree")
print("-- case u(R) = 0")
show_case(node)
print("-- case udot(R) = 0")
show_case(flat)
print("every check passed")
```

It prints:

```
Hydrogen potential, l = 0
R = 2.0 bohr
-- main example
E = -0.500000 hartree
u(R) = 0.310094 bohr^-3/2
u'(R) = -0.310094 bohr^-5/2
udot(R) = -0.732074 bohr^-3/2 hartree^-1
udot'(R) = -0.880342 bohr^-5/2 hartree^-1
N = 0.679643 hartree^-2
D = 0.775426 bohr^-3/2 hartree^-1
a = -0.944093 
b = -0.399901 hartree
lo slope at R = 0.644807 bohr^-5/2
b/a = 0.423582 hartree
a^2 + b^2 N = 1.000000 
R^2 (u' udot - u udot') = 2.000000 atomic units
slope from 2/(R^2 D) = 0.644807 bohr^-5/2
slope from two-energy construction = 0.644807 bohr^-5/2
-- energies of the main example
a b = 0.377544 hartree
lo energy = -0.122456 hartree
lo energy = -3.3322 eV
confined ground-state energy = -0.125000 hartree
overlap of lo with confined ground state = 0.999682 
volume part of <u|h|lo> = 0.072145 hartree
kink part of <u|h|lo> = 0.399901 hartree
gradient form of <u|h|lo> = 0.472046 hartree
-- matching to value 1 bohr^-3/2 and slope 0 at R
c (coefficient of u) = 3.224831 
d (coefficient of lo) = 1.550852 
A (LAPW coefficient of u) = 1.760683 
B (LAPW coefficient of udot) = -0.620187 hartree
-- case u(R) = 0
E = -0.125000 hartree
u(R) = 0.000000 bohr^-3/2
u'(R) = -0.566825 bohr^-5/2
udot(R) = -0.882107 bohr^-3/2 hartree^-1
udot'(R) = -0.408645 bohr^-5/2 hartree^-1
N = 1.101978 hartree^-2
D = 0.882107 bohr^-3/2 hartree^-1
a = -1.000000 
b = 0.000000 hartree
lo slope at R = 0.566825 bohr^-5/2
-- case udot(R) = 0
E = 1.063508 hartree
u(R) = -0.546335 bohr^-3/2
u'(R) = 0.045526 bohr^-5/2
udot(R) = 0.000000 bohr^-3/2 hartree^-1
udot'(R) = 0.915189 bohr^-5/2 hartree^-1
N = 0.288065 hartree^-2
D = 0.293227 bohr^-3/2 hartree^-1
a = 0.000000 
b = 1.863180 hartree
lo slope at R = 1.705161 bohr^-5/2
every check passed
```
